\section{Three states}

Take two model states $|a\rangle,|b\rangle$, one outside state $|q\rangle$, and a Hamiltonian two of whose eigenstates, with energies $E_1,E_2$, are
\begin{align}
\psi_1&=\cos\varphi\,(c\,|a\rangle+s\,|q\rangle)+\sin\varphi\,|b\rangle,\\
\psi_2&=-\sin\varphi\,(c\,|a\rangle+s\,|q\rangle)+\cos\varphi\,|b\rangle,
\end{align}
with $c=\cos\theta>0$, $s=\sin\theta$. We want a Hermitian $2\times2$ matrix in the basis $a,b$ with eigenvalues $E_1,E_2$. Deleting the $q$ components leaves the columns of
\begin{equation}
A=\begin{pmatrix}c\cos\varphi&-c\sin\varphi\\ \sin\varphi&\cos\varphi\end{pmatrix}
=\begin{pmatrix}c&0\\0&1\end{pmatrix}U,\qquad
U=\begin{pmatrix}\cos\varphi&-\sin\varphi\\ \sin\varphi&\cos\varphi\end{pmatrix}.
\end{equation}
The squared lengths of the columns, called the projection norms, are $n_1=c^2\cos^2\varphi+\sin^2\varphi$ and $n_2=c^2\sin^2\varphi+\cos^2\varphi$. Their overlap is $(1-c^2)\sin\varphi\cos\varphi$, so the projections are not orthogonal.

Let $E=\mathrm{diag}(E_1,E_2)$ and $h=UEU^\dagger$, whose off-diagonal element is $h_{ab}=h_{ba}=(E_1-E_2)\sin\varphi\cos\varphi$. The Bloch Hamiltonian keeps the raw projections as eigenvectors:
\begin{equation}
H_B=AEA^{-1}=\begin{pmatrix}c&0\\0&1\end{pmatrix}h\begin{pmatrix}1/c&0\\0&1\end{pmatrix}
=\begin{pmatrix}h_{aa}&c\,h_{ab}\\ h_{ab}/c&h_{bb}\end{pmatrix}.
\end{equation}
It has the right eigenvalues and is not Hermitian. Removing the stretch $\mathrm{diag}(c,1)$ leaves $h$, the des Cloizeaux Hamiltonian, whose off-diagonal element is here the geometric mean of the two Bloch elements.

The matrix $h$ does not contain $\theta$. It is Hermitian and exact in its energies for every $c>0$, even when the state labelled $a$ has become almost pure $q$, so agreement of energies says nothing about the labels. The loss is measured by the singular values of $A$, which are $c$ and $1$. The norms blur it: at $\varphi=45^\circ$ both equal $(1+c^2)/2$ and stay at or above $1/2$ as $c\to0$, where the two projections become parallel and $A$ is singular.

For $\varphi=0$, let $q$ lie at $\Delta$ above $a$ with coupling $v$. The $2\times2$ eigenproblem gives $|\tan2\theta|=2|v|/\Delta$, hence
\begin{equation}
c^2=\tfrac12\Big(1+\Delta/\sqrt{\Delta^2+4v^2}\Big),
\label{eq:two}
\end{equation}
which is $1-v^2/\Delta^2$ to leading order for $\Delta\gg|v|$ and $1/2$ at $\Delta=0$, where both eigenstates have equal claim to the label $a$.

\section{The general construction}

Let $H=H_0+V$ at zero field, with $H_0$ spin-free and $V=\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$. The model space is one orbitally nondegenerate root of $H_0$ with spin $S$ and dimension $d=2S+1$. Its states $|m\rangle$ are generated from $m=S$ with $S_-$, so that the total spin has its standard matrices in this basis; arbitrary phases would corrupt every off-diagonal element. Collect them as columns of $M$, with $P=MM^\dagger$ and $Q=1-P$. Collect $d$ eigenstates of $H$ as columns of $\Psi$, with $H\Psi=\Psi E$ and $P_T=\Psi\Psi^\dagger$. Define
\begin{equation}
A=M^\dagger\Psi,\qquad n_i=(A^\dagger A)_{ii},\qquad G=AA^\dagger=M^\dagger P_TM .
\end{equation}
Since $P_T$ is a projector, $0\le G\le1$. The eigenvalues of $G$ are $\sigma_j^2=\cos^2\theta_j$, with $\sigma_j$ the singular values of $A$ and $\theta_j$ the angles between the two spaces. Assume $\sigma_{\min}>0$ and set $U=G^{-1/2}A$. Then $UU^\dagger=G^{-1/2}GG^{-1/2}=1$. With the singular value decomposition $A=u\sigma w^\dagger$ one finds $U=uw^\dagger=A(A^\dagger A)^{-1/2}$, the symmetrically orthonormalised projections. The method is
\begin{equation}
W=\Psi U^\dagger=P_TMG^{-1/2},\qquad H_{\rm eff}=W^\dagger HW=UEU^\dagger ,
\end{equation}
where the second form of $W$ uses $U^\dagger=A^\dagger G^{-1/2}$ and $A^\dagger=\Psi^\dagger M$. The columns of $W$ are the true states that carry the labels $m$, and any operator $O$ is represented by $W^\dagger OW$. Also $M^\dagger W=GG^{-1/2}=G^{1/2}$.

This labelling is the closest one. Any orthonormal basis of the target space is $\Psi Y^\dagger$ with $Y$ unitary. With $Z=UY^\dagger$ and the trace taken in the eigenbasis of $G$,
\begin{equation}
\|\Psi Y^\dagger-M\|_F^2=2d-2\,\mathrm{Re\,Tr}(AY^\dagger)=2d-2\sum_j\sigma_j\,\mathrm{Re}\,Z_{jj}\ \ge\ \sum_j2(1-\sigma_j),
\end{equation}
because $|Z_{jj}|\le1$ for a unitary matrix; equality needs $Z=1$, that is $Y=U$.

For the link to Bloch theory put $\Omega=\Psi A^{-1}$. Since $M^\dagger\Omega=1$, $\Omega=M+X$ with $X=Q\Omega$. Then $H\Omega=\Psi EA^{-1}=\Omega H_B$ with $H_B=AEA^{-1}$. Multiplying by $M^\dagger$ and by $Q$ gives
\begin{equation}
H_B=M^\dagger H(M+X),\qquad QHM+QHX=XH_B .
\label{eq:bloch}
\end{equation}
Orthonormality of $\Psi$ gives $1+X^\dagger X=\Omega^\dagger\Omega=(AA^\dagger)^{-1}=G^{-1}$, and $A=G^{1/2}U$ gives $H_B=G^{1/2}H_{\rm eff}G^{-1/2}$, so
\begin{equation}
H_{\rm eff}=G^{-1/2}H_BG^{1/2}.
\label{eq:link}
\end{equation}

\section{From the matrix to $D$, $E$ and $B_4^q$}

The $d^2$ tensor operators $T_{kq}$ built from $\mathbf S$, with $k=0,\dots,2S$, are eigenoperators of $\sum_a[S_a,[S_a,\cdot]]$ with eigenvalue $k(k+1)$ and of $[S_z,\cdot]$ with eigenvalue $q$. Both maps are Hermitian under the product $\mathrm{Tr}(X^\dagger Y)$, so the $T_{kq}$ are orthogonal, and $\sum_k(2k+1)=d^2$ makes them complete. Every $H_{\rm eff}$ therefore expands exactly in their Hermitian combinations, the Stevens operators, with $B_k^q=\mathrm{Tr}(O_k^qH_{\rm eff})/\mathrm{Tr}\,(O_k^q)^2$. The weight $w_k$ is the Frobenius norm of the rank-$k$ part.

Odd ranks vanish. Time reversal $\Theta$ commutes with $H_0$ and $H$. It maps the model space onto itself because the root is nondegenerate, and the target space onto itself provided no degenerate level is cut. Then $P$, $P_T$, $(PP_TP)^{-1/2}$ and so $W$ and $H_{\rm eff}$ commute with $\Theta$. Since $\Theta\mathbf S\Theta^{-1}=-\mathbf S$, a Hermitian rank-$k$ operator changes by $(-1)^k$, and only even $k$ survives. For $S=2$ this leaves $1+5+9$ parameters whatever $\sigma_{\min}$ is, so a vanishing fit residual is no evidence of validity.

The rank-2 part is $\sum D_{ab}\mathcal Q_{ab}$ with $D_{ab}$ symmetric and traceless, and for $S=2$, $\mathcal Q_{ab}=\frac12\{S_a,S_b\}-2\delta_{ab}$. Isotropy and tracelessness force $\mathrm{Tr}(\mathcal Q_{ab}\mathcal Q_{cd})=\kappa[\frac12(\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})-\frac13\delta_{ab}\delta_{cd}]$. The diagonal of $\mathcal Q_{zz}$ is $(2,-1,-2,-1,2)$, so $\frac23\kappa=14$ and $D_{ab}=\mathrm{Tr}(H_{\rm eff}\mathcal Q_{ab})/21$. In principal axes, write $S_{x,y}^2=\frac12(6-S_z^2)\pm\frac12(S_x^2-S_y^2)$ and use $D_{xx}+D_{yy}=-D_{zz}$:
\begin{equation}
\sum_aD_{aa}S_a^2=\tfrac32D_{zz}(S_z^2-2)+\tfrac12(D_{xx}-D_{yy})(S_x^2-S_y^2).
\label{eq:DE}
\end{equation}
Thus $D=\frac32D_{zz}$ and $E=\frac12(D_{xx}-D_{yy})$. Taking $z$ along the eigenvalue of largest size gives $|E/D|\le1/3$, and the order of $x,y$ is chosen to make $E/D\ge0$. The fourth-rank operators are then built from the spin components along these axes.

In $D_{2h}$ symmetry $W$ also commutes with the twofold rotations, which act on the labels $m$ as spin rotations times a sign common to the multiplet. The rotation about $z$ allows only even $q$, and the one about $x$, which sends $m\to-m$, removes the sine-type operators. For $S=2$ there remain
\begin{align}
O_2^0&=3S_z^2-6, & O_2^2&=\tfrac12(S_+^2+S_-^2), & O_4^0&=35S_z^4-155S_z^2+72,\nonumber\\
O_4^2&=\tfrac14\{7S_z^2-11,\,S_+^2+S_-^2\}, & O_4^4&=\tfrac12(S_+^4+S_-^4),
\end{align}
with $D=3B_2^0$ and $E=B_2^2$, as $O_2^2=S_x^2-S_y^2$. For $|m|=2,1,0$ the diagonal of $O_2^0$ is $6,-3,-6$ (squared trace 126) and that of $O_4^0$ is $12,-48,72$ (squared trace 10080). With $h_{mm'}=\langle m|H_{\rm eff}|m'\rangle$,
\begin{align}
B_2^0&=\frac{12h_{22}-6h_{11}-6h_{00}}{126}=\frac{2h_{22}-h_{11}-h_{00}}{21},\\
B_4^0&=\frac{24h_{22}-96h_{11}+72h_{00}}{10080}=\frac{h_{22}-4h_{11}+3h_{00}}{420}.
\end{align}
The steps of $S_+$ from $m=-2$ upward are $2,\sqrt6,\sqrt6,2$, so $\langle2|S_+^2|0\rangle=2\sqrt6$, $\langle1|S_+^2|{-1}\rangle=6$ and $\langle2|S_+^4|{-2}\rangle=24$. The factor $7m^2-11$ is $17,-4,-11$, so $\langle2|O_4^2|0\rangle=\frac14(17-11)2\sqrt6=3\sqrt6$ and $\langle1|O_4^2|{-1}\rangle=\frac14(-8)6=-12$. Therefore $h_{20}/\sqrt6=B_2^2+3B_4^2$, $h_{1,-1}=3B_2^2-12B_4^2$ and $h_{2,-2}=12B_4^4$. Four times the first relation plus the second eliminates $B_4^2$, and three times the first minus the second eliminates $B_2^2$:
\begin{equation}
B_2^2=\frac{4h_{20}/\sqrt6+h_{1,-1}}{7},\quad B_4^2=\frac{3h_{20}/\sqrt6-h_{1,-1}}{21},\quad B_4^4=\frac{h_{2,-2}}{12}.
\end{equation}
Five levels give four gaps for five parameters. The missing datum is the angle $\varphi$ of the first section, with $a=(|2\rangle+|{-2}\rangle)/\sqrt2$ and $b=|0\rangle$: a rotation in that plane keeps all energies and $h_{1,-1}$ and changes $h_{20}$. Forcing $B_4^2=0$ needs $\delta(h_{20}/\sqrt6)=-7B_4^2$ and shifts $E$ by $\frac47$ of that, $-4B_4^2$.

\section{Orders in the spin-orbit constant}

Put the root at zero energy, so $H_0M=0$, and let $R=Q/H_0$. The operators $P$ and $R$ commute with $\mathbf S$, while $V$ is a vector under spin rotations. So $M^\dagger VM$ is a Hermitian rank-1 operator, which is time-odd, while $V$ is time-even; hence $M^\dagger VM=0$. Equation (\ref{eq:bloch}) becomes $H_B=M^\dagger VX$ and $X=-R\,(VM+VX-XH_B)$. Iterating, with $H_B$ starting at second order,
\begin{align}
X_1&=-RVM,\qquad X_2=RVRVM,\qquad X_3=-RVX_2+RX_1H_2,\\
H_2&=-M^\dagger VRVM,\qquad H_3=M^\dagger VRVRVM,\\
H_{B,4}&=-M^\dagger VRVRVRVM-NH_2,\qquad N=X_1^\dagger X_1=M^\dagger VR^2VM .
\end{align}
From $G^{-1}=1+N+O(V^3)$ follows $G^{\mp1/2}=1\pm N/2$, and (\ref{eq:link}) adds $\frac12(NH_2-H_2N)$ at fourth order and nothing earlier:
\begin{equation}
H_4=-M^\dagger VRVRVRVM-\tfrac12\{N,H_2\},\qquad H_B-H_B^\dagger=-[N,H_2]+O(V^5).
\end{equation}
A product of $n$ spin vectors has rank at most $n$, so rank $k$ cannot appear before order $k$, and to leading order $D,E\propto\zeta^2$, $B_4^q\propto\zeta^4$, and $1-\sigma_{\min}^2\propto\zeta^2$ through $N$. The same holds for the moment $W^\dagger(\mathbf L+g_e\mathbf S)W$. The operator $\mathbf L$ is a spin scalar, and $W^\dagger S_aW=S_a+W^\dagger[S_a,W]$, where the commutator does not raise the rank of any order of $W$. The rank-3 moment, which a $g$ tensor cannot describe, starts at $\zeta^3$. The series converges when $\|R\|\,\|V\|$ is small. This is sufficient, not necessary: a close state that $V$ does not couple to the model space first enters through $X_2=RVRVM$, so its gap is to be compared with $VRV$ rather than with $V$, as in the second scan below.

We have constructed the Hermitian spin Hamiltonian $H_{\rm eff}$ with the closest spin labels, extracted $D$, $E$ and $B_4^q$ from its matrix, and found the orders in $\zeta$ at which they appear. It remains to see what the projection norms say about the quality of the labels, and to test the construction in a $d^4$ model up to its breakdown.
